# The Lyddane-Sachs-Teller relation and the longitudinal phonon of GaAs: verification in Python

```python
"""
Lyddane-Sachs-Teller relation for a cubic crystal with one polar mode:
    (omega_LO / omega_TO)^2 = eps_s / eps_inf
omega_LO, omega_TO : longitudinal and transverse optical frequencies
eps_s, eps_inf     : static permittivity, and permittivity above the phonons
Tests: a microscopic lattice of polarizable ions with Ewald dipole sums,
coupled Maxwell-oscillator modes, and numerical zeros of eps(omega).
The GaAs inputs are rough typical values; energies are in meV.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

# ---------- microscopic zincblende lattice (Gaussian units, a = 1) ----------
cell = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
volume = abs(np.linalg.det(cell))
recip = 2 * np.pi * np.linalg.inv(cell).T
integers = np.array(list(itertools.product(range(-5, 6), repeat=3)))
q_hat = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
e_trans = np.array([2.0, -1.0, 0.0]) / np.sqrt(5)
q_vec = 1e-4 * q_hat


def dipole_sum(offset, eta=4.0):
    """Field tensor at a site from a dipole wave on a sublattice at offset."""
    G = integers @ recip
    k = G - q_vec
    k2 = np.sum(k**2, axis=1)
    weight = -4*np.pi/volume * np.exp(-k2/(4*eta**2)) / k2
    total = np.einsum('n,ni,nj->ij', weight*np.exp(1j*G @ offset), k, k)
    x = integers @ cell + offset
    r = np.linalg.norm(x, axis=1)
    keep = r > 1e-9
    x, r = x[keep], r[keep]
    gauss = 2*eta/np.sqrt(np.pi) * np.exp(-(eta*r)**2)
    first = -erfc(eta*r)/r**2 - gauss/r
    second = 2*erfc(eta*r)/r**3 + gauss*(2/r**2 + 2*eta**2)
    phase = np.exp(1j*x @ q_vec)
    unit = x / r[:, None]
    total += np.einsum('n,ni,nj->ij', phase*(second - first/r), unit, unit)
    total += np.sum(phase*first/r) * np.eye(3)
    if not np.all(keep):                      # remove the site's own field
        total += 4*eta**3/(3*np.sqrt(np.pi)) * np.eye(3)
    return total


shift = np.array([0.25, 0.25, 0.25])
same = dipole_sum(np.zeros(3))
S = np.block([[same, dipole_sum(shift)], [dipole_sum(-shift), same]])
lorentz = 4*np.pi/volume * (np.eye(3)/3 - np.outer(q_hat, q_hat))
assert np.allclose(S, np.tile(lorentz, (2, 2)), atol=0.02)

I3 = np.eye(3)
m1, m2, spring = 1.0, 1.5, 80.0
mu_model = m1*m2/(m1 + m2)
A = np.kron(np.diag([0.012, 0.024]), I3)      # ionic polarizabilities
Q = np.kron(np.diag([1.0, -1.0]), I3)         # ionic charges
Phi = spring*np.kron(np.array([[1, -1], [-1, 1]]), I3)
B = np.vstack([m2*I3, -m1*I3])/(m1 + m2)      # relative displacement
W = np.linalg.inv(np.eye(6) - S @ A)
K3 = B.T @ (Phi - Q @ W @ S @ Q) @ B
values, vectors = np.linalg.eigh(K3/mu_model)
is_long = np.abs(q_hat @ vectors)**2 > 0.5
assert is_long.sum() == 1
lo2 = values[is_long][0]
to2 = values[~is_long].mean()
assert np.ptp(values[~is_long]) < 1e-5*to2 and to2 > 0


def cell_dipole(w, applied):
    """Dipole of one cell along e_trans for displacement w, applied field."""
    field = W @ (applied + S @ Q @ B @ w)
    p = A @ field + Q @ B @ w
    return (e_trans @ (p[:3] + p[3:])).real


E0 = np.concatenate([e_trans, e_trans])


def eps_micro(omega2):
    w = np.linalg.solve(K3 - mu_model*omega2*I3, B.T @ Q @ W @ E0)
    return 1 + 4*np.pi/volume*cell_dipole(w, E0)


ei_m = 1 + 4*np.pi/volume*cell_dipole(np.zeros(3), E0)
es_m = eps_micro(0.0)
assert abs(lo2/to2 / (es_m/ei_m) - 1) < 1e-6
z_m = cell_dipole(e_trans, np.zeros(6))
split_m = 4*np.pi*z_m**2/(volume*mu_model*ei_m)
assert abs((lo2 - to2)/split_m - 1) < 1e-6
for x in (0.4*to2, 1.5*to2, 1.3*lo2):
    one_mode = ei_m + (es_m - ei_m)*to2/(to2 - x)
    assert abs(eps_micro(x) - one_mode) < 1e-5*(1 + abs(one_mode))

# ---------- GaAs example: rough typical inputs ----------
TO, eps_s, eps_inf = 33.2, 12.9, 10.9
a_nm, mass_ratio = 0.565, 0.067
gamma = 0.3                  # rough phonon damping, meV
density_cm3 = 1e17
penn = 5000.0                # rough mean electronic excitation energy, meV
edge_drop = 6.0              # rough LO fall from zone centre to edge, meV
slope, heating = -0.002, 100.0   # rough TO slope in meV/K; heating in K
d_TO, d_eps = 0.1, 0.2       # rough input uncertainties


def lst(to, es, ei):
    return to*np.sqrt(es/ei)


def eps(energy):
    return eps_inf + (eps_s - eps_inf)*TO**2/(TO**2 - energy**2)


LO = lst(TO, eps_s, eps_inf)
zero = brentq(eps, TO + 1e-6, 100, xtol=1e-12)
assert abs(zero - LO) < 1e-8
assert abs(LO - 36) < 0.5
err = [lst(TO + d_TO, eps_s, eps_inf) - LO,
       lst(TO, eps_s + d_eps, eps_inf) - LO,
       lst(TO, eps_s, eps_inf + d_eps) - LO]
err_total = np.sqrt(np.sum(np.square(err)))

# effective charge and the depolarizing-field stiffness, in SI units
meV = 1e-3*sc.e
mass_Ga, mass_As = 69.72, 74.92
mu = mass_Ga*mass_As/(mass_Ga + mass_As)*sc.atomic_mass
v0 = (a_nm*1e-9)**3/4
w_TO = TO*meV/sc.hbar
Z = np.sqrt(sc.epsilon_0*(eps_s - eps_inf)*w_TO**2*mu*v0)/sc.e
extra = (Z*sc.e)**2/(sc.epsilon_0*eps_inf*v0)
LO_force = sc.hbar*np.sqrt(w_TO**2 + extra/mu)/meV
assert abs(LO_force - zero) < 1e-8


# ---------- Maxwell equations coupled to the oscillator ----------
def coupled_modes(cq):
    """Positive mode energies for light energy cq; state (E, B, w, dw/dt)."""
    g = np.sqrt(eps_s - eps_inf)*TO
    M = np.array([[0, -1j*cq/eps_inf, 0, -g/eps_inf],
                  [-1j*cq, 0, 0, 0],
                  [0, 0, 0, 1],
                  [g, 0, -TO**2, 0]], complex)
    freq = -np.linalg.eigvals(M).imag
    return np.sort(freq[freq > 1e-3])


hbar_c = sc.hbar*sc.c/meV*1e9                 # meV nm
k_el = np.sqrt(2*mass_ratio*sc.m_e*LO*meV)/sc.hbar*1e-9   # 1/nm
k_light = LO/hbar_c
k_edge = 2*np.pi/a_nm
assert abs(coupled_modes(0.0)[-1] - LO) < 1e-6
lower = coupled_modes(hbar_c*k_el)[0]
assert abs(lower - TO) < 1e-3
assert k_light < 0.01*k_el and k_el < 0.1*k_edge
for cq in (50.0, 200.0):
    for energy in coupled_modes(cq):
        assert abs(energy**2*eps(energy)/cq**2 - 1) < 1e-7

# ---------- sizes of neglected effects ----------
roots = np.roots([-eps_inf, -1j*gamma*eps_inf, eps_s*TO**2])
damped = roots[np.argmax(roots.real)]


def minus_loss(energy):
    value = eps_inf + (eps_s - eps_inf)*TO**2/(
        TO**2 - energy**2 - 1j*gamma*energy)
    return (1/value).imag


peak = minimize_scalar(minus_loss, bounds=(LO - 1, LO + 1),
                       method='bounded', options={'xatol': 1e-7}).x
assert abs(abs(damped) - LO) < 1e-8
assert abs(peak - damped.real) < 2e-3

n_si = density_cm3*1e6
plasma = sc.hbar*np.sqrt(n_si*sc.e**2/(
    sc.epsilon_0*eps_inf*mass_ratio*sc.m_e))/meV
upper = brentq(lambda y: eps(y) - eps_inf*plasma**2/y**2, LO, 100,
               xtol=1e-12)
total = LO**2 + plasma**2
upper_formula = np.sqrt((total + np.sqrt(total**2 - 4*(plasma*TO)**2))/2)
assert abs(upper - upper_formula) < 1e-8
fermi = sc.hbar**2*(3*np.pi**2*n_si)**(2/3)/(2*mass_ratio*sc.m_e)/meV
thermal = sc.k*300/meV

dispersion = -edge_drop*np.sin(np.pi*k_el/(2*k_edge))**2
heat_shift = slope*heating*LO/TO
electronic = brentq(
    lambda y: eps(y) - eps_inf + 1 + (eps_inf - 1)/(1 - (y/penn)**2),
    TO + 1e-6, 100, xtol=1e-12)
surface = brentq(lambda y: eps(y) + 1, TO + 1e-6, 100, xtol=1e-12)
assert abs(surface - TO*np.sqrt((eps_s + 1)/(eps_inf + 1))) < 1e-8

# ---------- two polar modes: only the product obeys the relation ----------
t1, t2, s1, s2, ei2 = 20.0, 35.0, 1.5, 1.0, 5.0


def eps_two(y):
    return ei2 + s1*t1**2/(t1**2 - y**2) + s2*t2**2/(t2**2 - y**2)


l1 = brentq(eps_two, t1 + 1e-6, t2 - 1e-6, xtol=1e-12)
l2 = brentq(eps_two, t2 + 1e-6, 100, xtol=1e-12)
ratio1, ratio2 = (l1/t1)**2, (l2/t2)**2
static_ratio = eps_two(0)/ei2
assert abs(ratio1*ratio2 - static_ratio) < 1e-8
assert min(abs(ratio1 - static_ratio), abs(ratio2 - static_ratio)) > 0.05

# ---------- output ----------
print(f"Lattice model eps_inf, eps_s: {ei_m:.4f}, {es_m:.4f}")
print(f"Lattice model eps_s/eps_inf: {es_m/ei_m:.6f}")
print(f"Lattice model (LO/TO)^2: {lo2/to2:.6f}")
print(f"GaAs input TO energy: {TO:.1f} meV")
print(f"GaAs input eps_s, eps_inf: {eps_s:.1f}, {eps_inf:.1f}")
print(f"GaAs eps_s/eps_inf: {eps_s/eps_inf:.4f}")
print(f"GaAs sqrt(eps_s/eps_inf): {np.sqrt(eps_s/eps_inf):.4f}")
print(f"GaAs LO energy from relation: {LO:.2f} meV")
print(f"GaAs LO energy from zero of eps: {zero:.2f} meV")
print(f"GaAs LO wavenumber: {LO*meV/(sc.h*sc.c*100):.0f} cm^-1")
print(f"LO minus TO: {LO-TO:.2f} meV")
print(f"Added stiffness / TO stiffness: {eps_s/eps_inf-1:.4f}")
print(f"Input lattice constant: {a_nm:.3f} nm")
print(f"Input masses Ga, As: {mass_Ga:.2f}, {mass_As:.2f} u")
print(f"Reduced mass: {mu/sc.atomic_mass:.2f} u")
print(f"Cell volume: {v0*1e27:.5f} nm^3")
print(f"Effective charge Z*: {Z:.2f} e")
print(f"Input uncertainty TO: {d_TO:.1f} meV; each eps: {d_eps:.1f}")
print(f"LO change, TO raised: {err[0]:+.2f} meV")
print(f"LO change, eps_s raised: {err[1]:+.2f} meV")
print(f"LO change, eps_inf raised: {err[2]:+.2f} meV")
print(f"Combined LO uncertainty: {err_total:.2f} meV")
print(f"Damping input: {gamma:.1f} meV")
print(f"Damping shift of real part: {damped.real-LO:.1e} meV")
print(f"TO slope input: {slope:.3f} meV/K; heating: {heating:.0f} K")
print(f"LO heating shift at fixed eps ratio: {heat_shift:.2f} meV")
print(f"Electron density: {density_cm3:.0e} cm^-3")
print(f"Electron mass input: {mass_ratio:.3f} m_e")
print(f"Screened plasma energy: {plasma:.2f} meV")
print(f"Upper coupled mode: {upper:.2f} meV")
print(f"Plasmon coupling shift: {upper-LO:+.2f} meV")
print(f"Zero-temperature Fermi energy: {fermi:.1f} meV")
print(f"Thermal energy at 300 K: {thermal:.1f} meV")
print(f"Light wavevector at LO energy: {k_light:.2e} nm^-1")
print(f"Electron threshold wavevector: {k_el:.3f} nm^-1")
print(f"Zone-edge wavevector 2 pi/a: {k_edge:.2f} nm^-1")
print(f"Input LO drop to zone edge: {edge_drop:.1f} meV")
print(f"Dispersion shift at electron q: {dispersion:.4f} meV")
print(f"Retardation shift of TO: {lower-TO:.1e} meV")
print(f"Electronic excitation input: {penn/1000:.1f} eV")
print(f"Electronic dispersion shift: {electronic-LO:.1e} meV")
print(f"Vacuum-interface mode: {surface:.2f} meV")
print(f"Interface mode minus LO: {surface-LO:.2f} meV")
print(f"Two-mode inputs TO: {t1:.1f}, {t2:.1f} meV")
print(f"Two-mode inputs strengths: {s1:.1f}, {s2:.1f}; eps_inf {ei2:.1f}")
print(f"Two-mode LO energies: {l1:.2f}, {l2:.2f} meV")
print(f"Two-mode squared ratios: {ratio1:.4f}, {ratio2:.4f}")
print(f"Two-mode product: {ratio1*ratio2:.4f}")
print(f"Two-mode eps_s/eps_inf: {static_ratio:.4f}")
print("success")
```

Printed output:

```
Lattice model eps_inf, eps_s: 5.5602, 14.0107
Lattice model eps_s/eps_inf: 2.519813
Lattice model (LO/TO)^2: 2.519813
GaAs input TO energy: 33.2 meV
GaAs input eps_s, eps_inf: 12.9, 10.9
GaAs eps_s/eps_inf: 1.1835
GaAs sqrt(eps_s/eps_inf): 1.0879
GaAs LO energy from relation: 36.12 meV
GaAs LO energy from zero of eps: 36.12 meV
GaAs LO wavenumber: 291 cm^-1
LO minus TO: 2.92 meV
Added stiffness / TO stiffness: 0.1835
Input lattice constant: 0.565 nm
Input masses Ga, As: 69.72, 74.92 u
Reduced mass: 36.11 u
Cell volume: 0.04509 nm^3
Effective charge Z*: 2.18 e
Input uncertainty TO: 0.1 meV; each eps: 0.2
LO change, TO raised: +0.11 meV
LO change, eps_s raised: +0.28 meV
LO change, eps_inf raised: -0.33 meV
Combined LO uncertainty: 0.44 meV
Damping input: 0.3 meV
Damping shift of real part: -3.1e-04 meV
TO slope input: -0.002 meV/K; heating: 100 K
LO heating shift at fixed eps ratio: -0.22 meV
Electron density: 1e+17 cm^-3
Electron mass input: 0.067 m_e
Screened plasma energy: 13.74 meV
Upper coupled mode: 36.57 meV
Plasmon coupling shift: +0.46 meV
Zero-temperature Fermi energy: 11.7 meV
Thermal energy at 300 K: 25.9 meV
Light wavevector at LO energy: 1.83e-04 nm^-1
Electron threshold wavevector: 0.252 nm^-1
Zone-edge wavevector 2 pi/a: 11.12 nm^-1
Input LO drop to zone edge: 6.0 meV
Dispersion shift at electron q: -0.0076 meV
Retardation shift of TO: -1.5e-05 meV
Electronic excitation input: 5.0 eV
Electronic dispersion shift: -1.3e-04 meV
Vacuum-interface mode: 35.88 meV
Interface mode minus LO: -0.24 meV
Two-mode inputs TO: 20.0, 35.0 meV
Two-mode inputs strengths: 1.5, 1.0; eps_inf 5.0
Two-mode LO energies: 22.14, 38.73 meV
Two-mode squared ratios: 1.2250, 1.2245
Two-mode product: 1.5000
Two-mode eps_s/eps_inf: 1.5000
success
```
